# Two-Frequency Capacitance of a Leaky Capacitor with Unknown Series Resistance

## 1. What goes wrong with one frequency

A thin gate dielectric leaks, and the current must also pass through contacts, substrate and gate metal. A capacitance meter sees the combination. Consider a capacitance of 18.84 pF in parallel with a conductance of 100 µS, fed through 500 Ω. In parallel mode the meter reads 17.03 pF at 1 MHz and 15.83 pF at 5 MHz. In series mode it reads 32.28 pF and 19.37 pF.

None of these is the capacitance. If the 5 MHz parallel reading were converted to an equivalent SiO2 thickness, the result would be 2.18 nm instead of 1.83 nm. Parallel mode ignores the series resistance and series mode ignores the leakage. Readings at two frequencies allow both to be removed.

## 2. Circuit and conventions

The model has three elements: a capacitance $C>0$ in parallel with a conductance $G\ge0$, and a resistance $R_s\ge0$ in series with this pair. All are small-signal quantities at a fixed dc bias. In particular, $G$ is the slope $dI/dV$ of the leakage current, not the ratio $I/V$.

With time dependence $e^{+j\omega t}$ and $\omega=2\pi f$, the impedance is

$$Z=R_s+\frac{1}{G+j\omega C}.$$

In parallel mode the meter represents the same impedance by a capacitance $C'$ and a conductance $G'$, with nothing in series:

$$\frac1Z=G'+j\omega C',\qquad D'=\frac{G'}{\omega C'}.$$

Primes denote readings. We assume that $C$ and $G$ have the same values at both frequencies, that the response is linear, and that stray shunt admittance and series inductance have been removed by calibration. Sections 8 and 9 estimate what happens when these assumptions fail.

## 3. What a single reading contains

Put the impedance over a common denominator and invert it:

$$\frac1Z=\frac{G+j\omega C}{1+R_sG+j\omega R_sC}.$$

Multiply numerator and denominator by the complex conjugate of the denominator. The new denominator is

$$M=(1+R_sG)^2+(\omega R_sC)^2,$$

and the new numerator is

$$(G+j\omega C)(1+R_sG-j\omega R_sC)
=G(1+R_sG)+\omega^2R_sC^2+j\omega C.$$

In the imaginary part, the term $+\omega C R_sG$ from the first factor's capacitance has cancelled $-\omega R_sCG$ from its conductance. Comparison with $G'+j\omega C'$ gives

$$C'=\frac{C}{(1+R_sG)^2+(\omega R_sC)^2},$$

$$D'=\frac{G(1+R_sG)}{\omega C}+\omega R_sC.$$

Since $M\ge1$, the parallel reading cannot exceed $C$ in this model. Two separate effects lower it. The factor $(1+R_sG)^2$ is present even at low frequency, because the resistances form a voltage divider. The term $(\omega R_sC)^2$ grows with frequency, because the capacitive current also drops voltage across $R_s$.

One frequency supplies two real numbers, $C'$ and $D'$, for three unknowns. It therefore cannot fix $C$: the same reading is also produced by a circuit with $G=0$ and a suitable capacitor and resistor in series.

## 4. Removing the series resistance

A real series resistance adds to the real part of $Z$ and leaves the imaginary part alone. We therefore compare imaginary parts of the impedance, not of the admittance.

For the circuit, multiplying $1/(G+j\omega C)$ above and below by $G-j\omega C$ gives

$$Z=R_s+\frac{G-j\omega C}{G^2+\omega^2C^2}.$$

For the reading, $G'=\omega C'D'$, so

$$Z=\frac{1}{\omega C'(D'+j)}=\frac{D'-j}{\omega C'(1+D'^2)}.$$

Equate the imaginary parts and change both signs:

$$\frac{\omega C}{G^2+\omega^2C^2}=\frac{1}{\omega C'(1+D'^2)}.$$

The combination on the right is the series-mode capacitance, which we call

$$S=C'(1+D'^2).$$

Taking reciprocals and multiplying by $\omega$ gives

$$Y\equiv\omega^2S=\omega^2C+\frac{G^2}{C}.$$

This is a straight line in $\omega^2$. Its slope is the wanted capacitance and its intercept comes from the leakage. The resistance $R_s$ has disappeared, so it may even differ between the two frequencies without affecting $C$, provided that it is real.

Dividing the line by $\omega^2$ gives $S=C+G^2/(\omega^2C)\ge C$. Together with the result of Section 3,

$$C'\le C\le S.$$

Each frequency thus brackets the capacitance. In the example, the tightest limits from the two readings are 17.03 pF and 19.37 pF.

## 5. The two-frequency formula

Write the line at two different frequencies and subtract. The unknown intercept cancels:

$$\omega_1^2S_1-\omega_2^2S_2=C(\omega_1^2-\omega_2^2).$$

Divide by the bracket. The common factor $4\pi^2$ cancels, so ordinary frequencies may be used:

$$\boxed{C=\frac{f_1^2C'_1(1+D_1'^2)-f_2^2C'_2(1+D_2'^2)}{f_1^2-f_2^2}}$$

No approximation of small leakage or small series resistance has been made. The result is exact for the circuit and assumptions of Section 2.

**No leakage.** If $G=0$, then $S_1=S_2=C$. The formula returns this common value, and one series-mode reading would suffice.

**No series resistance.** If $R_s=0$, then $C'_1=C'_2=C$, and one parallel-mode reading would suffice. The formula still returns $C$, because the line in Section 4 does not depend on $R_s$.

**Strong leakage.** If $G\gg\omega C$ at both frequencies, the intercept $G^2/C$ dominates both values of $Y$. The capacitance is then a small difference between large numbers. The algebra remains correct, but measurement errors are amplified.

## 6. Recovering the leakage and the resistance

From $S_i=C+G^2/(\omega_i^2C)$,

$$S_2-S_1=\frac{G^2}{C}\left(\frac1{\omega_2^2}-\frac1{\omega_1^2}\right)
=\frac{G^2}{C}\,\frac{\omega_1^2-\omega_2^2}{\omega_1^2\omega_2^2}.$$

Hence

$$\frac{G^2}{C}=\frac{\omega_1^2\omega_2^2(S_2-S_1)}{\omega_1^2-\omega_2^2}.$$

Multiply by $C$ and take the positive root, since $G\ge0$. A negative right-hand side means that the readings, through noise or another effect, do not fit the model.

The real part of the impedance then gives a resistance at each frequency:

$$R_{s,i}=\frac{D'_i}{\omega_iS_i}-\frac{G}{G^2+\omega_i^2C^2}.$$

Four readings have been used for three constants. If $R_s$ is independent of frequency, the two results must agree. A disagreement signals an error or a missing circuit element, but does not identify it. A third frequency offers another check, since its $Y$ must lie on the same line.

## 7. Worked example and measurement noise

### The numbers

The readings below were calculated by integrating the circuit equation in time for $C=18.8353$ pF, $G=100$ µS and $R_s=500$ Ω. After one period of settling, the current was projected on the cosine and sine of the drive.

| | 5 MHz | 1 MHz |
|---|---:|---:|
| $C'$ (pF) | 15.8275 | 17.0301 |
| $D'$ | 0.47331 | 0.94641 |
| $S$ (pF) | 19.3732 | 32.2836 |
| $f^2S$ (F Hz²) | 484.3301 | 32.2836 |

The parallel readings are low by 16.0 % and 9.6 % relative to $C$. The formula gives

$$C=\frac{484.3301-32.2836}{(25-1)\times10^{12}}\ \mathrm F=18.835\ \mathrm{pF}.$$

For the leakage, the frequency factor is

$$4\pi^2\frac{25\times1}{25-1}\times10^{12}=4.112\times10^{13}\ \mathrm{s^{-2}}.$$

Multiplying by $S_2-S_1=12.910$ pF gives $G^2/C=530.9$ F s⁻². Multiplication by $C$ and a square root give $G=100.0$ µS.

At 5 MHz the real part of the impedance is 777.7 Ω, of which the leaky capacitor contributes 277.7 Ω. At 1 MHz the values are 4665.7 Ω and 4165.7 Ω. Both differences are 500.0 Ω, so the consistency check is met.

### How noise enters

Let $Z=|Z|e^{-j\varphi}$ and $X=-\operatorname{Im}Z=|Z|\sin\varphi$. Then $D'=\operatorname{Re}Z/X=\cot\varphi$, and Section 4 gives $S=1/(\omega X)$. For small errors,

$$\frac{\delta S}{S}=-\frac{\delta X}{X}
=-\left(\frac{\delta|Z|}{|Z|}+D'\,\delta\varphi\right).$$

Suppose that the relative modulus error and the phase error in radians are independent, each with standard deviation $\varepsilon$. Their variances add, so the relative standard deviation of $S$ is $\varepsilon\sqrt{1+D'^2}$.

The error in $C$ is

$$\delta C=\frac{\omega_1^2\delta S_1-\omega_2^2\delta S_2}{\omega_1^2-\omega_2^2}.$$

Use $\omega_i^2S_i=C(\omega_i^2+g^2)$, where $g=G/C$. If the errors at the two frequencies are also independent,

$$\frac{\sigma_C}{C}=\varepsilon\,
\frac{\sqrt{\sum_{i=1}^{2}(\omega_i^2+g^2)^2(1+D_i'^2)}}{|\omega_1^2-\omega_2^2|}.$$

The fraction multiplying $\varepsilon$ is the noise gain. It diverges when the frequencies approach each other, because two nearby points determine a slope poorly.

### Choosing the frequencies

With the circuit and $\varepsilon$ held fixed, the noise gain is 1.19 for the pair 5 and 1 MHz, but 6.96 for 1 and 0.1 MHz. For $\varepsilon=10^{-3}$, meaning 0.1 % in modulus and 1 mrad in phase, simulated random errors gave $\sigma_C/C=0.119$ % and 0.697 %. These agree with the formula.

The lower pair is worse although its frequency ratio is larger. At 0.1 MHz, Section 3 gives $D'\approx8.9$, so a phase error strongly disturbs the small reactive part of the impedance. The large leakage intercept then carries this error into $C$.

When $R_sG$ is well below 1 and the lower frequency can be placed several times lower, a rough guide for the higher of the two frequencies is the one at which $D'$ is smallest. Write $D'=a/\omega+b\omega$, with $a=G(1+R_sG)/C$ and $b=R_sC$. For $G,R_s>0$, setting the derivative $-a/\omega^2+b$ to zero gives $\omega=\sqrt{a/b}$, or

$$\omega_{\min}=\frac1C\sqrt{\frac{G(1+R_sG)}{R_s}}.$$

At this point the two terms are equal, and

$$D'_{\min}=2\sqrt{ab}=2\sqrt{R_sG(1+R_sG)}.$$

The second derivative, $2a/\omega^3$, is positive, so this is a minimum. Here it lies at 3.87 MHz, with $D'=0.458$. Below it the term $a/\omega$ is the larger part of $D'$, and above it the term $b\omega$ is. It is not in general the frequency that minimizes $\sigma_C$, which also depends on the separation of the pair. Paired with 1 MHz in the example, it gives a noise gain of 1.25, while the smallest gain, 1.18, is reached near 6.3 MHz. The guide fails when the lower frequency is fixed close to $\omega_{\min}$, which falls as the leakage decreases. For $G=20$ µS the minimum of $D'$ lies at 1.70 MHz; paired with 1 MHz it gives a gain of 1.67, against 1.10 near 5.2 MHz.

## 8. When the three-element circuit fails

### Conductance that changes with frequency

If the conductances are $G_1$ and $G_2$, subtraction of the two values of $Y$ leaves an extra term. The error of the extracted capacitance is

$$\Delta C=\frac{G_1^2-G_2^2}{C(\omega_1^2-\omega_2^2)}.$$

For $f_1>f_2$, a conductance that rises with frequency makes the result too large. With the example's values, a 1 % rise between 1 and 5 MHz changes $C$ by about $+0.06$ %.

Dielectric loss also makes the capacitance depend on frequency. To estimate both effects together, the ideal capacitor was replaced by an admittance $K(j\omega)^n$, with $n$ chosen to give a constant loss tangent of 0.01. The 100 µS leakage was retained. The extracted value was 0.28 % above the capacitance at 5 MHz. When the capacitance itself disperses, there is no single true value, so the reference frequency must be stated.

### Series inductance

An inductance $L$ in series reduces the capacitive reactance $X=\omega/Y$ to $X-\omega L$. The apparent value of $Y$ becomes

$$Y_{\rm app}=\frac{\omega}{\omega/Y-\omega L}=\frac{Y}{1-LY}\approx Y+LY^2,$$

where the last form requires $LY\ll1$. The error in the slope is therefore

$$\Delta C\approx L\frac{Y_1^2-Y_2^2}{\omega_1^2-\omega_2^2}.$$

Factor the numerator as $(Y_1-Y_2)(Y_1+Y_2)$ and use $Y_1-Y_2=C(\omega_1^2-\omega_2^2)$:

$$\frac{\Delta C}{C}\approx L(Y_1+Y_2).$$

In the example, $Y_1+Y_2=4\pi^2(484.33+32.28)=2.04\times10^4$ H⁻¹. An uncorrected inductance of 0.5 µH gives an error of $+1.02$ % by this estimate and $+1.03$ % when the full impedance is used.

### Resistance distributed along the plate

A resistive gate or substrate layer is not a lumped $R_s$. Consider a uniform plate of total resistance $R_d$, contacted along one edge, above an electrode of uniform potential. Let $x$ run from 0 at the contact to 1 at the far edge, and let $y=G+j\omega C$ be the total admittance. The voltage $V$ and the current $I$ along the plate obey

$$\frac{dV}{dx}=-R_dI,\qquad \frac{dI}{dx}=-yV,\qquad I(1)=0.$$

Differentiate the first equation and insert the second: $V''=R_dyV$. With $\kappa=\sqrt{R_dy}$, the solution that carries no current at the far edge is

$$V=A\cosh[\kappa(1-x)],\qquad I=\frac{A\kappa}{R_d}\sinh[\kappa(1-x)].$$

The impedance at the contact is their ratio at $x=0$:

$$Z=\frac{R_d}{\kappa}\coth\kappa.$$

For small $|\kappa|$, $\coth\kappa=1/\kappa+\kappa/3-\kappa^3/45+\cdots$, and

$$Z=\frac1y+\frac{R_d}{3}-\frac{R_d^2y}{45}+\cdots.$$

The second term is an ordinary series resistance, which the method removes. The third has the imaginary part $-j\omega CR_d^2/45$. It acts on the reactance like a negative inductance

$$L_{\rm eff}=-\frac{CR_d^2}{45},$$

so the extracted capacitance is too small. Physically, the far end of the plate receives less of the ac voltage.

Take $R_d=1500$ Ω, so that $R_d/3=500$ Ω. Then $L_{\rm eff}=-0.94$ µH, and the inductance estimate gives $-1.92$ %. A ladder of 400 resistive sections gives $-1.82$ %; the difference comes mainly from the higher terms left out of the estimate.

The resistances extracted from the ladder are 482 Ω at 5 MHz and 404 Ω at 1 MHz. For the random errors of Section 7 with $\varepsilon=10^{-3}$, their difference has a standard deviation of about 9 Ω. The disagreement of 78 Ω then exposes the fault, which the extracted $C$ alone cannot do because its true value is unknown in a measurement. With errors ten times larger, the disagreement would be lost in the noise. At 1 MHz, $R_s$ is what remains after subtracting about 4.2 kΩ from the measured real part, so an error of 2 % in the subtracted term already amounts to about 80 Ω.

## 9. What the result means for a gate capacitor

The example has the scale of a metal-gate capacitor with 1.5 nm of SiO2 on silicon in accumulation. Its area is 1000 µm². The leakage density of 2 A/cm² at an oxide voltage of 1 V, the voltage slope of 0.20 V and the series resistance are rough values; the last depends strongly on layout and contacts. For a current proportional to $\exp(V/V_0)$, the small-signal conductance is $I/V_0$, here $20\ \mu\mathrm A/0.20\ \mathrm V=100$ µS. Here $V$ is the voltage across the whole capacitor, of which the oxide takes only part. A simple WKB estimate for this oxide gives a slope nearer 0.3 V, so 100 µS is on the high side for this current. Tunnelling thus enters through $G$. The largest extraction error among the cases in Section 8 is that of the distributed plate, about $-1.8$ % of $C$, if all the series resistance is of that kind.

A correct $C$ is still not the oxide capacitance. The charge added to the accumulation layer by the test signal lies at a finite average depth in the silicon, taken here as a rough 1.0 nm. With relative permittivities 3.9 for SiO2 and 11.7 for silicon, the equivalent thickness is

$$1.5\ \mathrm{nm}+\frac{3.9}{11.7}\times1.0\ \mathrm{nm}=1.83\ \mathrm{nm}.$$

Calling all of this oxide would overstate the oxide thickness by 22 %. The two-frequency formula cannot remove this contribution, because it belongs to the parallel capacitance. Carrier degeneracy and quantum confinement are represented here only through the assumed depth.

Other effects are smaller or concern the bias point:

- A stray 0.1 pF across the meter terminals lies outside $R_s$ and raises the extracted value by 0.43 %. It must be removed by an open correction before the formula is used.
- With an exponential leakage current, a test amplitude of 25 mV raises the effective conductance at 1 MHz by 0.18 %, if the voltage across the dielectric is taken as a pure sinusoid about a fixed bias. The rectified current and the harmonics, which also drop voltage across $R_s$, reduce the rise to about 0.15 %. The resulting change in $C$ is below 0.001 %. The conductance shifts at the two frequencies are nearly equal, and the small reactive term produced by the second harmonic is also below 0.001 % of $C$ at each frequency. Any voltage dependence of $C$ itself is not included.
- The dc leakage drops 10 mV across $R_s$. The extracted capacitance therefore belongs to a voltage across the whole gate capacitor, including its accumulation layer, that is 10 mV smaller in magnitude than the terminal voltage. The voltage across the oxide alone also differs from the terminal voltage by the band bending in the silicon and the flat-band voltage.
- The oxide field is 6.7 MV/cm, about 0.56 of a rough breakdown field of 12 MV/cm. This comparison says nothing about wear during a long measurement.

In a high-k stack, charge trapping can make both $C$ and $G$ depend on frequency. The two-frequency result is then an effective value for the chosen pair. Agreement between the two extracted resistances, and a third point on the line $Y(\omega^2)$, are useful evidence for the three-element circuit over the measured range, but not proof. They hardly respond to a small stray capacitance across the terminals: in the example, 0.1 pF leaves the two resistances within about 2 Ω of each other although it shifts $C$ by 0.43 %. The main values are listed in the numerical output.

## Table of computed values

```
oxide thickness = 1.50 nm
accumulation charge depth (rough) = 1.00 nm
relative permittivity SiO2, Si = 3.9, 11.7
area = 1000 um2
leakage density (rough) = 2.00 A/cm2
leakage voltage slope (rough) = 0.20 V
input C = 18.8353 pF
input G = 100.00 uS
input Rs = 500.0 ohm
f1 = 5.0 MHz
  parallel reading C' = 15.8275 pF
  dissipation D' = 0.47331 (no unit)
  series capacitance S = 19.3732 pF
  f^2 S = 484.3301 F Hz^2
  C' error against C = -15.97 %
f2 = 1.0 MHz
  parallel reading C' = 17.0301 pF
  dissipation D' = 0.94641 (no unit)
  series capacitance S = 32.2836 pF
  f^2 S = 32.2836 F Hz^2
  C' error against C = -9.58 %
extracted C = 18.8353 pF
extracted G = 100.000 uS
extracted Rs at f1, f2 = 500.00, 500.00 ohm
equivalent thickness from C = 1.833 nm
equivalent thickness from C'1 = 2.182 nm
lowest-D' frequency = 3.872 MHz
lowest D' = 0.4583 (no unit)
modulus error = 0.10 %
phase error = 1.00 mrad
noise gain, 5 and 1 MHz = 1.189 (no unit)
noise gain, 1 and 0.1 MHz = 6.955 (no unit)
Monte Carlo sigma_C/C, 5 and 1 MHz = 0.119 %
Monte Carlo sigma_C/C, 1 and 0.1 MHz = 0.697 %
series inductance (rough) = 0.50 uH
  C bias from inductance = 1.030 %
distributed plate resistance = 1500 ohm
  C bias from plate = -1.822 %
  first-order plate bias = -1.921 %
  plate Rs at f1, f2 = 482.0, 404.1 ohm
stray capacitance (rough) = 0.10 pF
  C bias from stray = 0.428 %
loss tangent (generous) = 0.010 (no unit)
  C bias from loss and dispersion = 0.279 %
test voltage amplitude = 25.0 mV
  G shift at f2 = 0.177 %
  C bias from amplitude = -0.000744 %
dc drop across Rs = 10.00 mV
oxide voltage = 1.00 V
oxide field = 6.67 MV/cm
field / rough breakdown field = 0.56
thickness error if C is all oxide = 22.2 %
```
